# How Fast Does a 5 nm Oxide Filament Reach Steady Temperature?

## Question

A memory cell is switched by voltage pulses about a nanosecond long. Its current runs through a conducting filament 5 nm long, which crosses an oxide layer between two metal contacts. The filament has thermal diffusivity $D=10^{-6}$ m²/s, and the contacts stay cold. How long does its temperature take to settle after the heating changes? Is it safe to compute the temperature during the pulse from steady heat flow, and how does the answer change with the length of the filament and the quality of its contacts?

## Answer

With ideal contacts the relaxation time (decay by a factor $e$) is $L^2/(\pi^2D)$, about 2.5 ps, and the rise reaches 99% of its final value in about 12 ps. Both grow as the square of the length $L$. A nanosecond is some 400 relaxation times, so steady heat flow is a good approximation for most of the pulse. Real metal-oxide interfaces resist the passage of heat and can lengthen the time about tenfold. The conclusion survives for the pulse as a whole, but not for very fast edges.

### The relaxation time

Let $z$ run along the filament from $0$ to $L$, and let $\theta(z,t)$ be the temperature rise above the contacts. Assume for now that no heat leaves through the side. Let $C$ be the heat capacity per volume, $k$ the thermal conductivity and $q$ the heating per volume, all uniform. Fourier's law gives the heat flux $J=-k\,\partial\theta/\partial z$. The energy stored in a thin slice changes by the heating minus the net outflow:

$$C\frac{\partial\theta}{\partial t}=-\frac{\partial J}{\partial z}+q=k\frac{\partial^2\theta}{\partial z^2}+q .$$

To find how a disturbance dies away, set $q=0$, divide by $C$, and use $D=k/C$. Try $\theta=f(z)e^{-\lambda t}$:

$$-\lambda f=Df''\quad\Rightarrow\quad f''=-\frac{\lambda}{D}f .$$

Ideal cold contacts require $f(0)=f(L)=0$. For $\lambda\le0$ the solutions are straight lines or real exponentials, and no combination of these vanishes at both ends unless it is zero everywhere. For $\lambda>0$ the condition at $z=0$ leaves $f=\sin(\kappa z)$ with $\kappa^2=\lambda/D$. The condition at $z=L$ then gives $\kappa L=n\pi$, with $n=1,2,\dots$, so

$$\lambda_n=\frac{n^2\pi^2D}{L^2}.$$

Any initial profile is a sum of these sines. The last to vanish is the single arch $n=1$, whose decay time is

$$\tau=\frac{1}{\lambda_1}=\frac{L^2}{\pi^2D}=\frac{(5\times10^{-9}\ \mathrm m)^2}{\pi^2\times10^{-6}\ \mathrm{m^2/s}}=2.53\ \mathrm{ps}.$$

The bare scale $L^2/D$ is 25 ps. The factor $\pi^2$ matters here: it comes from the curvature that the profile must have to be zero at both ends.

If one end is insulated, the slope must vanish there. The slowest profile is then a quarter of a sine wave, $\sin(\pi z/2L)$. Its wave number is half as large, its decay rate a quarter, and its decay time $4\tau=10.1$ ps. Cooling at both ends is thus part of the 2.5 ps estimate.

### From 1/e to settled

The time $\tau$ describes a decay by a factor $e$, not complete settling. Suppose that constant heating $q$ is switched on at $t=0$. The final profile $\theta_0$ obeys $k\theta_0''=-q$ and vanishes at both ends:

$$\theta_0(z)=\frac{q}{2k}z(L-z),\qquad \theta_0(L/2)=\frac{qL^2}{8k}.$$

Write $\theta=\theta_0-u$. The shortfall $u$ obeys the equation without heating and starts as $u=\theta_0$. Its sine coefficients are $b_n=(2/L)\int_0^L\theta_0\sin(\kappa_nz)\,dz$, with $\kappa_n=n\pi/L$. Integrate by parts twice. The boundary terms vanish, because $\theta_0$ and the sine are both zero at the ends, and $\theta_0''=-q/k$ remains:

$$b_n=\frac2L\,\frac{q}{k\kappa_n^2}\int_0^L\sin(\kappa_nz)\,dz=\frac{2q}{Lk\kappa_n^3}\left[1-(-1)^n\right].$$

Even $n$ drop out. For odd $n$ the bracket is 2, and $b_n=4qL^2/(k\pi^3n^3)$. At the midpoint, $\sin(n\pi/2)=(-1)^m$ for $n=2m+1$. Division by $qL^2/(8k)$ gives

$$\frac{\theta(L/2,t)}{\theta_0(L/2)}=1-\frac{32}{\pi^3}\sum_{m=0}^{\infty}\frac{(-1)^m}{(2m+1)^3}e^{-(2m+1)^2t/\tau}.$$

At $t=\tau$ the midpoint has reached 62% of its final rise. Later the first term dominates, since the next one decays nine times faster. Setting $(32/\pi^3)e^{-t/\tau}=0.01$ gives the time to reach 99%:

$$t_{99}=\tau\ln\frac{3200}{\pi^3}=11.7\ \mathrm{ps}.$$

This is still only about 1% of a nanosecond.

### The error of the steady approximation

Let the heating be $p(t)q$, where $p$ is a dimensionless power that changes at a constant rate $\dot p$. The steady approximation is $p\theta_0$. Add a correction proportional to the rate of change:

$$\theta=p(t)\,\theta_0(z)-\dot p\,\theta_1(z).$$

Since $\ddot p=0$, the heat equation becomes

$$C\dot p\,\theta_0=kp\,\theta_0''-k\dot p\,\theta_1''+pq .$$

The first and last terms on the right cancel because $k\theta_0''=-q$. What is left is $D\theta_1''=-\theta_0$, with $\theta_1=0$ at the ends. Two integrations give

$$\theta_1=-\frac{q}{2kD}\left(\frac{Lz^3}{6}-\frac{z^4}{12}+cz\right).$$

The condition at $z=L$ requires $c=-L^3/12$, so

$$\theta_1=\frac{q}{24kD}\left(L^3z-2Lz^3+z^4\right).$$

At the midpoint the bracket is $L^4(1/2-1/4+1/16)=5L^4/16$. Hence $\theta_1(L/2)=5qL^4/(384kD)$, and

$$\delta=\frac{\theta_1(L/2)}{\theta_0(L/2)}=\frac{5L^2}{48D}=2.60\ \mathrm{ps}.$$

The midpoint temperature is therefore $\theta_0(L/2)\,[p(t)-\dot p\,\delta]$. For a linear ramp this is the steady answer for the power a time $\delta$ earlier, once the start-up transient has died.

The same $\delta$ measures the error after a sudden step. Integrate $\partial u/\partial t=Du''$ over all later times. The left side gives $0-\theta_0$, and the right side gives $D$ times the second derivative of $\int_0^\infty u\,dt$. This integral thus obeys the same equation and end conditions as $\theta_1$, and so equals it. The fractional shortfall at the midpoint, integrated over time, is $\delta$. Its mean over a constant pulse of length $t_p\gg\tau$ is

$$\frac{\delta}{t_p}=\frac{2.60\ \mathrm{ps}}{1000\ \mathrm{ps}}=0.26\%$$

of the steady rise.

Without side loss, both $\tau$ and $\delta$ scale as $L^2/D$. The ratio $t_p/\tau$ is 395, so with $D$ and the pulse held fixed the filament could be $\sqrt{395}\approx20$ times longer, about 100 nm, before $\tau$ equalled the pulse length. Steady heat flow would fail well before that.

### Contacts that resist heat

At a metal-oxide interface the temperature jumps in proportion to the heat flux. Let $h$ be the interface conductance per area, with the metal still cold. Measure position from the middle, $s=z-L/2$. At $s=L/2$ the heat arriving must cross the interface:

$$-k\frac{\partial\theta}{\partial s}=h\theta .$$

For a symmetric profile $\cos(\kappa s)$ this reads $k\kappa\sin(\kappa L/2)=h\cos(\kappa L/2)$. With $x=\kappa L/2$,

$$x\tan x=\frac{hL}{2k},\qquad \tau_h=\frac{1}{D\kappa^2}=\frac{L^2}{4Dx^2}.$$

The smallest root lies between $0$ and $\pi/2$. Antisymmetric profiles $\sin(\kappa s)$ require $-x\cot x=hL/(2k)$, hence $x>\pi/2$, and decay faster.

Two limits show the scaling. If $hL/(2k)\gg1$, then $x\to\pi/2$ and $\tau_h\to L^2/(\pi^2D)$. If $hL/(2k)\ll1$, then $\tan x\approx x$ and $x^2\approx hL/(2k)$, so

$$\tau_h\approx\frac{L^2}{4D}\,\frac{2k}{hL}=\frac{CL}{2h}.$$

The filament then cools almost uniformly through its two ends. The time grows in proportion to $L$, not $L^2$, and no longer depends on $k$.

For an oxide like SiO₂ take the rough values $C=1.7\times10^6$ J/(m³ K) and $h=2\times10^8$ W/(m² K). Then $k=DC=1.7$ W/(m K), and

$$\frac{hL}{2k}=\frac{2\times10^8\times5\times10^{-9}}{2\times1.7}=0.294 .$$

The root, found numerically, is $x=0.517$, which gives $\tau_h=23$ ps. With $h$ halved and the rest fixed, the time is 45 ps, close to the doubling expected in the second limit. At this length the interfaces, not the oxide between them, set most of the relaxation time. The linear growth with $L$ holds only for $L$ well below $2k/h=17$ nm. At 20 nm $\tau_h$ is 120 ps against $CL/(2h)=85$ ps, and at 100 nm it is 1.4 ns.

### How hot it gets, and the role of the surrounding oxide

Let the filament be 5 nm in diameter, with radius $a=2.5$ nm, and carry 1 µA at 1 V. The power is 1 µW and the cross-section $\pi a^2=19.6$ nm², so

$$q=\frac{10^{-6}\ \mathrm W}{19.6\times5\times10^{-27}\ \mathrm{m^3}}=1.02\times10^{19}\ \mathrm{W/m^3}.$$

With ideal contacts and no side loss the midpoint rise is $qL^2/(8k)=18.7$ K. Interfaces add a jump. Each end passes half the heat, a flux $qL/2$, so the jump is $qL/(2h)$ and the total becomes 146 K.

The side of the filament is not really insulated, so heat also flows out into the oxide around it. To include this, surround the filament with a wide oxide layer between the same contacts, and give oxide and filament the same $k$ and $C$. Expand the uniform heating in the symmetric axial modes, $1=\sum_m w_m\cos(\kappa_ms)$. These modes are orthogonal, so with $x_m=\kappa_mL/2$

$$w_m=\frac{\int\cos(\kappa_ms)\,ds}{\int\cos^2(\kappa_ms)\,ds}=\frac{4\sin x_m}{2x_m+\sin2x_m},$$

where both integrals run from $-L/2$ to $L/2$. The radial factor $R(r)$ of one mode obeys

$$R''+\frac{R'}{r}-\kappa^2R=-\frac{w q}{k}\ \ (r<a),\qquad =0\ \ (r>a).$$

Let $S=wq/(k\kappa^2)$, the value without side loss. The solution that is finite on the axis is $S-AI_0(\kappa r)$, and the one that decays outside is $BK_0(\kappa r)$, where $I_n$ and $K_n$ are modified Bessel functions. Equal slopes at $r=a$ give $AI_1=BK_1$, and equal values give $S-AI_0=BK_0$, all at argument $\kappa a$. Eliminating $B$,

$$S=A\,\frac{I_0K_1+I_1K_0}{K_1}=\frac{A}{\kappa a\,K_1(\kappa a)},$$

because $I_0K_1+I_1K_0=1/(\kappa a)$. On the axis $I_0(0)=1$, so

$$R(0)=S-A=S\left[1-\kappa a\,K_1(\kappa a)\right].$$

For a wide filament the bracket tends to 1 and side loss does not affect the axis. For a thin one it tends to 0. Summing the modes gives 11 K with ideal contacts and 26 K with interfaces, in place of 18.7 K and 146 K. Side spreading matters more with interfaces because they make the smallest $\kappa$ smaller: heat that cannot easily leave through the ends travels further sideways.

Spreading does not lengthen the slowest time in this model. A disturbance with axial wave number $\kappa$ and radial wave number $\rho$ decays at the rate $D(\kappa^2+\rho^2)$, which is never below $D\kappa^2$. The delay on the axis becomes shorter. It follows from the same two steps as before: find the steady rise $\theta_0$, use $C\theta_0$ as a new heat source, and divide the two results at the centre. Solving these equations numerically on a grid in $r$ and $z$, with 0.1 nm cells and an insulated outer wall at 60 nm, gives a delay of 7.8 ps with interfaces. Without side loss, the same procedure along the filament alone gives 23 ps. Between 5 and 20 nm, side loss also makes the axis delay grow more slowly with length, because heat can leave the axis without first reaching the ends.

For the 1 ns pulse, a delay of 7.8 ps means a mean shortfall of 0.8% of the steady rise. After a sudden step with interfaces, the centre takes about 57 ps to reach 99%, or about 108 ps without side loss. If the power instead climbs linearly over 100 ps, the temperature at the end of the edge lags by about 8% of the final rise. If the voltage climbs linearly across an ohmic filament, the power grows as time squared. Its slope at the end of the edge is twice as large, and to first order so is the lag. Because the slope was smaller earlier in the edge, the actual lag is about 14%. Without side loss the linear-power lag alone would be about 23%. Steady heat flow is thus a fair description of the pulse, a rough one of a 100 ps edge, and a poor one of edges lasting 10 ps.

### Smaller corrections

Heat in the oxide is carried by vibrations over a finite distance. The kinetic estimate $D=v\ell/3$, with a rough sound speed $v=4000$ m/s, gives a free path $\ell=0.75$ nm, or 15% of the length. The flight time is $t_q=\ell/v=0.19$ ps. The Cattaneo equation lets the flux respond with this delay, $t_q\,\partial J/\partial t+J=-k\,\partial\theta/\partial z$. Combined with the energy balance, it gives for the slowest sine profile

$$t_q\lambda^2-\lambda+\frac1\tau=0,\qquad \lambda=\frac{1-\sqrt{1-4t_q/\tau}}{2t_q}.$$

The ideal time changes from 2.53 to 2.33 ps, or 8%. This concerns only the bulk, and the Cattaneo equation overstates it. The transport equation with a single free path gives $1-\lambda t_q=\kappa\ell\cot(\kappa\ell)$ for the same profile, with $\kappa=\pi/L$, which means 2.50 ps, a change of 1.5%. A finite free path also causes a temperature jump at each contact, even one that absorbs every arriving vibration. The profile then extrapolates to zero about $0.7\ell$ beyond each end, so $L$ is in effect replaced by $L+1.4\ell$, and the ideal time rises to about 3.7 ps. The net effect is therefore a longer time, not a shorter one. It is still small beside the effect of the interface conductance $h$ used above.

The electrodes also warm slightly. Treat one as a thick metal block with rough conductivity $k_m=50$ W/(m K) and diffusivity $D_m=2\times10^{-5}$ m²/s, receiving half the power $P$ over the filament's cross-section. A point source $dP$ on the surface raises the temperature at distance $r$ by $dP/(2\pi k_mr)$. Summing over the disc gives a centre rise

$$\int_0^a\frac{P/2}{\pi a^2}\,\frac{2\pi r\,dr}{2\pi k_mr}=\frac{P/2}{\pi a k_m}=1.3\ \mathrm K .$$

This is small beside 26 K, and it is an upper estimate, since heat that has spread through the oxide enters over a wider area. The approach to the steady value follows a power law. A late observer sees each past burst of energy $E$ as a point burst, which leaves $2E/[C_m(4\pi D_mt)^{3/2}]$ at the surface, with $C_m=k_m/D_m$. Integrating the contributions still to come, from $t$ to infinity, and dividing by the steady rise gives the unfinished fraction $a/(2\sqrt{\pi D_mt})$, which is 0.5% at 1 ns for this disc and more, though of a smaller rise, for a wider one. By then heat has spread over $\sqrt{D_mt}\approx140$ nm. For a thinner electrode the result depends on what lies behind it.

Electrons carry little of the heat here. The filament's electrical conductivity is $\sigma=(I/V)L/(\pi a^2)$, where $I$ is the current and $V$ the voltage. At 300 K the Wiedemann-Franz law, $k_e=(\pi^2/3)(k_B/e)^2\sigma T$, gives about 0.1% of $k$. For a metallic filament this would no longer hold, and both $k$ and $h$ would need new values.

### Beside a real memory cell

A 5 nm oxide and a filament a few nanometres wide are realistic dimensions for a filament memory in SiO₂, and the diffusivity is of the right size for that oxide. Bulk silica values, $k\approx1.4$ W/(m K) and $D\approx0.85\times10^{-6}$ m²/s, would turn 2.5 ps into 3.0 ps and 26 K into 30 K. The mean field, 1 V across 5 nm or 2 MV/cm, is below the breakdown field of good SiO₂, roughly 10 MV/cm. The current of 1 µA is low; filament cells can also run at tens of microamperes or more. A resistance of 1 MΩ is a conductance of about 1% of the quantum $e^2/(\pi\hbar)$, which suggests tunnelling or hopping across a gap. Uniform heating is then only an assumption: the heat may be concentrated, or partly released in the electrodes. Placing all of it in the central 1 nm raises the 26 K to about 35 K and shortens the delay to about 6 ps. In this linear model the rise is proportional to power, so at 1 V and 100 µA the 26 K would become thousands of kelvin. Constant material properties could not then be trusted, and the relaxation time would shift in proportion to $1/D$ where the oxide controls it. Of the effects computed here, interface resistance changes the relaxation time most: from 2.5 ps to 23 ps, or to 45 ps with $h$ halved. Slow warming of a whole chip or array is a separate process. It sets the contact temperature from which $\theta$ is measured, and it need not be steady within a nanosecond.
